# Which Initial Angles Reverse Under Subcritical Spin Torque?: test program

```python
"""
Result under test: a perpendicular macrospin in zero field, driven by a steady
current I below the critical current I_c through a collinear damping-like torque
of constant efficiency, reverses if its initial polar angle exceeds
arccos(I/I_c) and returns to its easy axis if the angle is smaller.
    I_c = 2 e alpha M_s V B_K / (hbar eta)
m: unit moment, starting near +z; the torque pushes it toward -z.
B_K: net anisotropy field (T); alpha: Gilbert damping; eta: torque efficiency;
M_s: magnetisation; V: volume; fraction: I/I_c; Delta: barrier M_s V B_K/(2 k T).
The vector equation of motion is integrated in SI units as the independent side.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad

e, hbar, kB, mu0 = const.e, const.hbar, const.k, const.mu_0
gamma = const.physical_constants["electron gyromag. ratio"][0]

# Round model parameters, rough regime of a perpendicular tunnel-junction cell
diameter, thickness = 30e-9, 1.5e-9
M_s, B_K, damping, eta, temperature = 1.0e6, 0.4, 0.01, 0.6, 300.0
fraction = 0.9
stray_field, asymmetry = 0.010, 0.3
exchange, resistance_area, barrier_thickness = 10e-12, 5e-12, 1e-9
area = np.pi * diameter**2 / 4
V = area * thickness
Delta = M_s * V * B_K / (2 * kB * temperature)


def critical_current(alpha):
    return 2 * e * alpha * M_s * V * B_K / (hbar * eta)


def time_unit(alpha):
    return (1 + alpha**2) / (alpha * gamma * B_K)


def boundary(i, asym=0.0, field=0.0):
    """Predicted boundary angle in degrees (asym and field not combined)."""
    if asym:
        c = (-1 + np.sqrt(1 + 4 * asym * i * (1 + asym))) / (2 * asym)
    else:
        c = i - field / B_K
    return np.degrees(np.arccos(c))


def time_to_equator(angle_deg, i, alpha):
    def F(x):
        return (np.log(1 - x) / (2 * (1 - i)) + np.log(1 + x) / (2 * (1 + i))
                - np.log(i - x) / (1 - i**2))
    return time_unit(alpha) * (F(np.cos(np.radians(angle_deg))) - F(0.0))


def velocity(m, current, alpha, asym=0.0, field=0.0):
    """dm/dt from the implicit Gilbert equation, solved as a linear system."""
    x, y, z = m
    b = B_K * z + field
    efficiency = eta * (1 + asym) / (1 + asym * z)
    push = gamma * hbar * efficiency * current / (2 * e * M_s * V)
    torque = np.array([-gamma * b * y + push * z * x,
                       gamma * b * x + push * z * y,
                       -push * (x * x + y * y)])
    matrix = np.array([[1, alpha * z, -alpha * y],
                       [-alpha * z, 1, alpha * x],
                       [alpha * y, -alpha * x, 1]])
    return np.linalg.solve(matrix, torque)


def equator(t, m):
    return m[2]


def near_bottom(t, m):
    return m[2] + 0.99


def back_to_top(t, m):
    return m[2] - 0.99


near_bottom.terminal = True
back_to_top.terminal = True
back_to_top.direction = 1


def tilted(angle_deg):
    a = np.radians(angle_deg)
    return np.array([np.sin(a) * np.cos(0.7), np.sin(a) * np.sin(0.7), np.cos(a)])


def run(m_start, i, alpha, duration=None, asym=0.0, field=0.0):
    current = i * critical_current(alpha)
    if duration is None:
        duration = 200 * time_unit(alpha)
    return solve_ivp(lambda t, m: velocity(m, current, alpha, asym, field),
                     (0, duration), m_start, method="DOP853", rtol=1e-9,
                     atol=1e-11, events=[equator, near_bottom, back_to_top])


def check_both_sides(i, alpha, margin, asym=0.0, field=0.0):
    edge = boundary(i, asym, field)
    outside = run(tilted(edge + margin), i, alpha, asym=asym, field=field)
    inside = run(tilted(edge - margin), i, alpha, asym=asym, field=field)
    assert outside.y[2, -1] < -0.98, (i, asym, field, "should reverse")
    assert inside.y[2, -1] > 0.98, (i, asym, field, "should return")


# Fates on both sides of the boundary, for several currents
for test_fraction in (0.2, 0.5, 0.9):
    check_both_sides(test_fraction, 0.1, 0.3)
# Altered boundaries: unequal efficiency and axial stray field
for asym in (asymmetry, -asymmetry):
    check_both_sides(fraction, 0.1, 0.5, asym=asym)
for field in (stray_field, -stray_field):
    check_both_sides(fraction, 0.1, 0.5, field=field)
# Threshold: a small tilt grows above I_c and shrinks below it
assert run(tilted(1.0), 1.1, 0.1).y[2, -1] < -0.98
shrunk = run(tilted(1.0), 0.9, 0.1, duration=10 * time_unit(0.1)).y[:, -1]
assert np.hypot(shrunk[0], shrunk[1]) < 0.6 * np.sin(np.radians(1.0))

# Switching times with the damping of the example
for angle in (27.0, 30.0):
    path = run(tilted(angle), fraction, damping)
    assert path.y[2, -1] < -0.98
    predicted = time_to_equator(angle, fraction, damping)
    assert abs(path.t_events[0][0] / predicted - 1) < 1e-4
# A pulse slightly too short fails, one slightly longer succeeds
for stretch, final_sign in ((0.98, 1), (1.02, -1)):
    pulse = stretch * time_to_equator(30.0, fraction, 0.1)
    at_end = run(tilted(30.0), fraction, 0.1, duration=pulse).y[:, -1]
    relaxed = run(at_end, 0.0, 0.1).y[2, -1]
    assert final_sign * relaxed > 0.98

# Steady precession on the boundary
edge_rad = np.arccos(fraction)
I_c = critical_current(damping)
I = fraction * I_c
v_edge = velocity((np.sin(edge_rad), 0.0, np.cos(edge_rad)), I, damping)
omega_edge = gamma * B_K * fraction
assert abs(v_edge[2]) < 1e-9 * omega_edge
assert abs(v_edge[1] / np.sin(edge_rad) / omega_edge - 1) < 1e-9


# Thermal barrier under current, against the integrated drift of the vector law
def reduced_drift(angle):
    v = velocity((np.sin(angle), 0.0, np.cos(angle)), I, damping)
    return -v[2] / np.sin(angle) * time_unit(damping)


barrier_on = Delta * (1 - fraction)**2
work = -2 * Delta * quad(reduced_drift, 0, edge_rad)[0]
assert abs(work / barrier_on - 1) < 1e-6


# Mean thermal time from the pole to the equator, in reduced time
def u(x):
    return Delta * (1 - x * x + 2 * fraction * x)


mean_reduced = 2 * Delta * dblquad(
    lambda xp, x: np.exp(u(x) - u(xp)) / (1 - x * x),
    0, 1, lambda x: x, lambda x: 1, epsabs=1e-8, epsrel=1e-6)[0]


# Independent check: stochastic vector equation with a random thermal field.
# Time is in units 1/(gamma B_K); larger damping only shortens the run.
def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def noisy_velocity(m, noise, alpha):
    b = noise.copy()
    b[2] += m[2]
    toward_bottom = m * m[2]
    toward_bottom[2] -= 1
    torque = -cross(m, b) + alpha * fraction * toward_bottom
    return (torque + alpha * cross(m, torque)) / (1 + alpha**2)


rng = np.random.default_rng(12)
spins, step, alpha_sim = 2000, 0.05, 0.2
m = np.zeros((3, spins))
m[2] = 1.0
passage = np.zeros(spins)
for n in range(1, 20001):
    noise = rng.standard_normal((3, spins)) * np.sqrt(alpha_sim / (Delta * step))
    v1 = noisy_velocity(m, noise, alpha_sim)
    v2 = noisy_velocity(m + step * v1, noise, alpha_sim)
    m = m + 0.5 * step * (v1 + v2)
    m /= np.sqrt((m * m).sum(axis=0))
    passage[(passage == 0) & (m[2] <= 0)] = n * step
    if passage.all():
        break
assert passage.all()
simulated = passage.mean() * alpha_sim / (1 + alpha_sim**2)
# Sampling error of the mean is between one and two percent
assert abs(simulated / mean_reduced - 1) < 0.06


# Thermal spread of the initial angle with the current off
def weight(x):
    return np.exp(-Delta * (1 - x * x))


norm = quad(weight, 0, 1, epsabs=0)[0]
beyond = quad(weight, 0, fraction, epsabs=0)[0] / norm
rms_sine = np.sqrt(quad(lambda x: (1 - x * x) * weight(x), 0, 1, epsabs=0)[0] / norm)

voltage = I * resistance_area / area
wall = np.pi * np.sqrt(exchange / (M_s * B_K / 2))
oersted = mu0 * I / (np.pi * diameter)

print(f"Diameter: {diameter*1e9:.0f} nm; thickness: {thickness*1e9:.1f} nm")
print(f"Magnetisation M_s: {M_s/1e3:.0f} kA/m")
print(f"Net anisotropy field B_K: {B_K:.2f} T")
print(f"Damping alpha: {damping}; efficiency eta: {eta}")
print(f"Temperature: {temperature:.0f} K")
print(f"Free-layer volume: {V*1e27:.1f} nm^3")
print(f"Gyromagnetic ratio: {gamma:.5e} rad/(s T)")
print(f"Critical current I_c: {I_c*1e6:.2f} uA")
print(f"Critical current density: {I_c/area/1e10:.2f} MA/cm^2")
print(f"Applied I/I_c: {fraction}; current I: {I*1e6:.2f} uA")
print(f"Basin boundary: {np.degrees(edge_rad):.3f} deg = {edge_rad:.5f} rad")
for test_fraction in (0.2, 0.5):
    print(f"Boundary at I/I_c = {test_fraction}: {boundary(test_fraction):.2f} deg")
print(f"Time unit t0: {time_unit(damping)*1e9:.3f} ns")
print(f"Growth rate at boundary, times t0: {1-fraction**2:.3f}")
print(f"Growth time at boundary: {time_unit(damping)/(1-fraction**2)*1e9:.2f} ns")
print(f"Precession frequency at boundary: {omega_edge/(2*np.pi)/1e9:.2f} GHz")
for angle in (27.0, 30.0, 45.0):
    t_min = time_to_equator(angle, fraction, damping)
    print(f"Minimum pulse from {angle:.0f} deg: {t_min*1e9:.2f} ns")
print("Neglected effects:")
print(f"Barrier without current Delta: {Delta:.1f} kT")
print(f"Barrier at 0.9 I_c from +z: {barrier_on:.3f} kT")
print(f"Thermal rms of sin(theta), current off: {rms_sine:.3f}")
print(f"Thermal starts beyond boundary, fraction: {beyond:.2e}")
print(f"Mean thermal time, 0 to 90 deg at 0.9 I_c: "
      f"{mean_reduced*time_unit(damping)*1e9:.1f} ns")
print(f"Same, reduced time: quadrature {mean_reduced:.2f}, simulated {simulated:.2f}")
for field in (stray_field, -stray_field):
    print(f"Boundary with axial field {field*1e3:+.0f} mT: "
          f"{boundary(fraction, field=field):.2f} deg")
for asym in (asymmetry, -asymmetry):
    print(f"Boundary with efficiency asymmetry {asym:+.1f}: "
          f"{boundary(fraction, asym=asym):.2f} deg")
print(f"Damping-like torque as a field: {damping*fraction*B_K*1e3:.2f} mT")
print(f"Oersted field at the rim: {oersted*1e3:.3f} mT")
print(f"Exchange stiffness (rough): {exchange*1e12:.0f} pJ/m")
print(f"Domain-wall width: {wall*1e9:.1f} nm")
print(f"Resistance-area product (rough): {resistance_area*1e12:.0f} ohm um^2")
print(f"Barrier thickness (rough): {barrier_thickness*1e9:.0f} nm")
print(f"Junction voltage: {voltage:.3f} V")
print(f"Field in tunnel barrier: {voltage/barrier_thickness/1e8:.2f} MV/cm")
print("every check passed")
```

Printed output:

```
Diameter: 30 nm; thickness: 1.5 nm
Magnetisation M_s: 1000 kA/m
Net anisotropy field B_K: 0.40 T
Damping alpha: 0.01; efficiency eta: 0.6
Temperature: 300 K
Free-layer volume: 1060.3 nm^3
Gyromagnetic ratio: 1.76086e+11 rad/(s T)
Critical current I_c: 21.48 uA
Critical current density: 3.04 MA/cm^2
Applied I/I_c: 0.9; current I: 19.33 uA
Basin boundary: 25.842 deg = 0.45103 rad
Boundary at I/I_c = 0.2: 78.46 deg
Boundary at I/I_c = 0.5: 60.00 deg
Time unit t0: 1.420 ns
Growth rate at boundary, times t0: 0.190
Growth time at boundary: 7.47 ns
Precession frequency at boundary: 10.09 GHz
Minimum pulse from 27 deg: 18.92 ns
Minimum pulse from 30 deg: 10.45 ns
Minimum pulse from 45 deg: 2.99 ns
Neglected effects:
Barrier without current Delta: 51.2 kT
Barrier at 0.9 I_c from +z: 0.512 kT
Thermal rms of sin(theta), current off: 0.140
Thermal starts beyond boundary, fraction: 6.64e-05
Mean thermal time, 0 to 90 deg at 0.9 I_c: 23.7 ns
Same, reduced time: quadrature 16.70, simulated 16.52
Boundary with axial field +10 mT: 28.96 deg
Boundary with axial field -10 mT: 22.33 deg
Boundary with efficiency asymmetry +0.3: 23.44 deg
Boundary with efficiency asymmetry -0.3: 32.50 deg
Damping-like torque as a field: 3.60 mT
Oersted field at the rim: 0.258 mT
Exchange stiffness (rough): 10 pJ/m
Domain-wall width: 22.2 nm
Resistance-area product (rough): 5 ohm um^2
Barrier thickness (rough): 1 nm
Junction voltage: 0.137 V
Field in tunnel barrier: 1.37 MV/cm
every check passed
```
